Copper thickness from sheet resistance during oxidation: the thick-film Fuchs law

**Problem**

A copper film is being oxidized from its top surface. After some time its sheet resistance is R = 0.3 Ω per square. How thick is the remaining metal?

Use the thick-film Fuchs correction with diffuse surfaces, bulk resistivity ρ = 17 nΩ·m and mean free path λ = 39 nm. Then judge how far the answer can be trusted.

Assume that the metal has uniform thickness t, that it alone carries the current, that grain boundaries do not scatter, and that ρ and λ belong to the temperature at which R is read. Lengths are in nm; it helps that 1 nΩ·m = 1 Ω·nm.

**Hints**

1. An electron leaving a diffuse surface has lost its drift. How does it regain the drift with distance from the surface?
2. Average the drift over depth and direction. For a film thick compared with λ, the loss of conductivity is proportional to λ/t.
3. The film resistivity depends on the unknown t, so R = ρ_film/t is a quadratic equation for t.
4. To judge the answer, keep the terms that the thick-film law drops.

**Solution**

*Drift near a surface.* Let the film fill 0 < z < t, with the field F along x. Write the electron distribution as f₀ + f₁, where f₀ is the equilibrium part. For charge −e, mass m and relaxation time τ, the steady linear Boltzmann equation is

v_z ∂f₁/∂z − (eF/m) ∂f₀/∂v_x = −f₁/τ.

In the bulk the z derivative vanishes, so f₁ takes the value f_b = (eFτ/m) ∂f₀/∂v_x. Multiply the equation by τ, divide by f_b, and define g = f₁/f_b. For a spherical Fermi surface with speed v_F, set μ = v_z/v_F and λ = v_Fτ. Then

λμ ∂g/∂z + g = 1.

Diffuse scattering means g = 0 at z = 0 for electrons leaving that surface, which have μ > 0. Hence

g = 1 − exp(−z/(λμ)).

Electrons with μ < 0 start from the other surface and give the mirror image, so treating μ > 0 is enough.

*Average over the film.* With k = t/λ, the depth average is

(1/t) ∫₀ᵗ g dz = 1 − (μ/k)(1 − e^(−k/μ)).

The current carries one factor v_x, and f_b contains another. Averaged around the z axis, v_x² is proportional to 1 − μ². Since ∫₀¹(1 − μ²)dμ = 2/3, the normalized weight is (3/2)(1 − μ²). The ratio of film to bulk conductivity is therefore

σ/σ₀ = 1 − (3/(2k)) ∫₀¹ (μ − μ³)(1 − e^(−k/μ)) dμ.

The part without the exponential uses ∫₀¹(μ − μ³)dμ = 1/2 − 1/4 = 1/4. In the other part, substitute u = 1/μ and define Eₙ(k) = ∫₁^∞ e^(−ku)u^(−n)du. This gives the full Fuchs result for diffuse surfaces:

σ/σ₀ = 1 − 3/(8k) + (3/(2k))[E₃(k) − E₅(k)].

As a test, the differential equation was integrated by finite differences at k = 0.5, 1.8 and 5. The largest difference from this formula was 6.9 × 10⁻⁹ in σ/σ₀.

*Thick-film law.* The last term falls off exponentially for large k. Drop it and write a = 3λ/8, so that 3/(8k) = a/t. Then σ/σ₀ ≈ 1 − a/t. Its reciprocal is 1 + a/t + (a/t)² + …, and keeping the first correction gives

ρ_film = ρ(1 + a/t).

*Solving for the thickness.* Since R = ρ_film/t,

R = ρ(t + a)/t².

Multiply by t²/R and define s = ρ/R, the thickness one would infer from the bulk resistivity alone:

t² = st + as.

Subtract st and add s²/4 to complete the square:

(t − s/2)² = s²/4 + as.

Taking the square root gives

t = [s ± √(s² + 4as)]/2.

The product of the two roots is −as, which is negative, so just one root is positive: the one with the plus sign.

*Numbers.*

s = 17/0.3 = 56.67 nm

a = 3 × 39/8 = 14.625 nm

√(56.67² + 4 × 14.625 × 56.67) = 80.78 nm

t = (56.67 + 80.78)/2 = 68.7 nm

**The remaining copper is 68.7 nm thick according to the requested law.** The other root, −12.06 nm, has no physical meaning. As a check, 1 + a/t = 1.213 gives ρ_film = 20.62 nΩ·m, and 20.62/68.73 returns 0.300 Ω per square.

*What the surface correction does.* Measured against the thick-film law, the bulk-only estimate misses 12.1 nm, or 17.5% of t; against the full Fuchs thickness found below, it misses 13.9 nm. From s = t²/(t + a), the missed thickness is

t − s = at/(t + a).

If the initial thickness is known independently, the bulk-only estimate overstates the copper consumed by this amount. If the initial thickness was also obtained from R and the bulk resistivity, most of the error can cancel. Because at/(t + a) grows with t, the initial reading then misses more metal than the final one, and the consumed thickness comes out too small. The shortfall is slight only while the remaining film is thick: in the full theory below, thinning from 100 to 70.6 nm reads 0.4 nm short, but thinning from 100 to 10 nm reads about 8 nm short.

*Limits.* For s ≫ a, expanding the square root gives t ≈ s + a − a²/s: surface scattering adds nearly the constant length a. For s ≪ a, the formula gives t ≈ √(as), which is much smaller than a and hence than λ. That contradicts the thick-film assumption, so this second limit is only a property of the formula and should not be used to infer a thickness.

*Is the film thick enough?* Here k = 68.73/39 = 1.76, which is not large. Two approximations were made, and their effects can be separated.

First, suppose we keep σ/σ₀ = 1 − a/t without expanding its reciprocal. Then R = ρ/(t − a), and the thickness is

t_lin = s + a = 71.29 nm.

To compare this with t, rewrite the thick-film law as

s = t²/(t + a) = t − a + a²/(t + a).

It follows that t_lin − t = a²/(t + a), which is about 2.6 nm.

Second, restore the exponential integrals. The condition tσ/σ₀ = s becomes

t_full = s + a − (3λ/2)[E₃(k) − E₅(k)], with k = t_full/λ.

The bracket is positive because μ > μ³ inside the integration range, so t_full lies below t_lin. Numerical solution gives t_full = 70.6 nm, which is 0.7 nm below t_lin.

The requested law is therefore 1.9 nm low, or 2.7% relative to the full Fuchs thickness. Most of the 2.6 nm lost by expanding the reciprocal remains after the 0.7 nm exponential correction has acted in the opposite direction. In terms of resistance, the full theory assigns 0.310 Ω per square to a 68.7 nm film, not 0.300. For this model, 70.6 nm is the better inference; 68.7 nm is the answer to the question as posed.

*Measurement error.* Take the logarithm of the thick-film law:

ln R = ln ρ + ln(t + a) − 2 ln t.

At fixed ρ and λ,

d ln R/d ln t = t/(t + a) − 2 = −(t + 2a)/(t + a).

Inverting this gives

∂ln t/∂ln R = −(t + a)/(t + 2a) = −0.851.

A 1% error in R thus shifts t by 0.58 nm. Since ρ and R enter only as ρ/R when λ is fixed, the sensitivity to ρ is +0.851. For λ, hold R and ρ fixed and differentiate:

(dt + da)/(t + a) − 2dt/t = 0.

Collecting the dt terms gives dt/t = da/(t + 2a), so

∂ln t/∂ln λ = a/(t + 2a) = 0.149.

If ρ and λ are uncertain independently, a given relative error in ρ therefore shifts t 5.7 times as much as the same relative error in λ. If the uncertainty lies in τ instead, the two errors are linked: ρλ stays fixed, and the net sensitivity to ρ is 0.851 − 0.149, or about 0.70. These sensitivities belong to the thick-film law; at 70.6 nm the full Fuchs formula gives 0.82 for ρ, 0.18 for λ and 0.65 for the linked case.

*Beside a real film.* The given ρ and λ are typical of clean copper near room temperature. The following shifts are relative to 68.7 nm, change one assumption at a time, and use rough parameters.

- **Ta liner:** a 5 nm layer with resistivity 2000 nΩ·m has 2000/5 = 400 Ω per square. Its parallel current lowers the inferred copper thickness by 0.04 nm. This resistivity is typical of β-Ta; a low-resistivity liner near 300 nΩ·m would lower it by about 0.3 nm.
- **Oxide:** 30 nm of Cu₂O with resistivity 1 Ω·m carries a fraction 9 × 10⁻⁹ of the current, which is negligible.
- **Uneven oxidation:** two equal regions in series, 10% thinner and 10% thicker than the mean, raise the inferred mean by 0.8 nm. The same two regions side by side, in parallel, change it by only about 0.02 nm.
- **Smoother surfaces:** if a fraction p of electrons reflects specularly, those arriving in a thick film have g ≈ 1 and those leaving have g ≈ p. The surface deficit, and with it a, is multiplied by 1 − p. For p = 0.5 at both surfaces, the thickness inferred from the thick-film law falls by 5.5 nm to 63.2 nm. Since k is not large here, this shift is only an estimate: in the full theory the drop from 70.6 nm is about 6.9 nm. If the oxidized surface stays diffuse and only the buried one has p = 0.5, the full-theory drop is about 3.4 nm.

Grain boundaries and a hot reading matter more for these parameters, as the variations show.

**Variation 1: the resistance was read hot**

Suppose R = 0.3 Ω per square was read at 473 K, while the given ρ and λ apply at 293 K. With a rough temperature coefficient of 0.0039 per K,

ρ_hot = 17 × (1 + 0.0039 × 180) = 28.9 nΩ·m.

In the free-electron model with electron density n, ρ = m/(ne²τ) and λ = v_Fτ. The product ρλ = mv_F/(ne²) does not contain τ. If n and v_F are unchanged, λ falls to 22.9 nm and the product as = 3ρλ/(8R) stays fixed. Only the linear term of the quadratic changes:

t² − (ρ_hot/R)t − as = 0.

Its positive root is t = 104.4 nm. Using the room-temperature values for this hot reading would understate the metal by 35.7 nm. Either cool the film before reading R, or use parameters for the reading temperature.

**Variation 2: grain boundaries also scatter**

Take grain size D = 70 nm and boundary reflection probability r = 0.3, both rough. The Mayadas–Shatzkes model multiplies the scattering rate by 1 + α/|c|, where c is the cosine of the angle between velocity and field, and

α = (λ/D) r/(1 − r) = (39/70)(0.3/0.7) = 0.239.

Each direction contributes to the conductivity in proportion to c², now reduced by the factor c/(c + α). Since ∫₀¹c²dc = 1/3,

σ_g/σ₀ = 3 ∫₀¹ c³/(c + α) dc.

Polynomial division gives c³/(c + α) = c² − αc + α² − α³/(c + α). Integrating term by term,

σ_g/σ₀ = 1 − 3α/2 + 3α² − 3α³ ln(1 + 1/α).

The reciprocal is G = 1.341. As an estimate, add the surface resistivity ρa/t unchanged to Gρ; this neglects any interplay between the two kinds of scattering. The equation becomes

t² − Gst − as = 0,

and its positive root is t = 85.7 nm, a shift of +16.9 nm.

This shift is much larger than the 1.9 nm separating the thick-film law from the full Fuchs result. With these values, finding the grain contribution therefore matters more than refining the surface formula. With larger grains or weakly reflecting boundaries, the order can reverse. If the supplied ρ already includes grain-boundary scattering, G must not be applied again. The numerical output lists the values used here.

Calculated quantities

```
Sheet resistance R: 0.300 ohm per square
Bulk resistivity rho: 17.0 nano-ohm metre
Mean free path lambda: 39.0 nm
Bulk-only thickness s = rho/R: 56.67 nm
Surface length a = 3 lambda/8: 14.625 nm
Square root in the solution: 80.78 nm
Thick-film Fuchs thickness t: 68.73 nm
Rejected negative root: -12.06 nm
Film resistivity R t: 20.62 nano-ohm metre
Resistivity ratio 1 + a/t: 1.2128 (no unit)
Thickness ratio k = t/lambda: 1.762 (no unit)
Copper missed by bulk-only estimate: 12.06 nm
Same, as share of t: 17.5 percent
Conductivity-form thickness s + a: 71.29 nm
Full Fuchs thickness: 70.62 nm
Full Fuchs minus thick-film t: 1.89 nm
Conductivity form minus full Fuchs: 0.68 nm
Full Fuchs R at thick-film t: 0.3101 ohm per square
Crossover k of the two laws: 0.0950 (no unit)
Largest transport test error: 6.9e-09 (no unit)
Numerical diffuse coefficient: 0.37500 (no unit)
Numerical half-specular coefficient: 0.18750 (no unit)
Sensitivity dln t/dln R: -0.8507 (no unit)
Sensitivity dln t/dln rho: 0.8507 (no unit)
Sensitivity dln t/dln lambda: 0.1493 (no unit)
Thickness error for 1 percent in R: 0.58 nm
Rough grain size: 70 nm
Rough grain reflection: 0.3 (no unit)
Grain parameter alpha: 0.239 (no unit)
Grain resistivity factor: 1.341 (no unit)
Thickness with grain boundaries: 85.7 nm
Shift from grain boundaries: +16.9 nm
Room and hot temperatures: 293, 473 K
Rough temperature coefficient: 0.0039 per K
Hot bulk resistivity: 28.9 nano-ohm metre
Hot mean free path: 22.9 nm
Thickness if R was read hot: 104.4 nm
Shift from hot reading: +35.7 nm
Thickness with half-specular surfaces: 63.22 nm
Shift from half-specular surfaces: -5.50 nm
Rough Ta liner resistivity: 2000 nano-ohm metre
Ta liner thickness: 5 nm
Ta liner sheet resistance: 400 ohm per square
Shift from Ta liner current: -0.044 nm
Rough Cu2O resistivity: 1 ohm metre
Rough Cu2O thickness: 30 nm
Cu2O sheet resistance: 3.3e+07 ohm per square
Current share of Cu2O: 9.0e-09 (no unit)
Thickness variation in series: 10 percent
Mean thickness with variation: 69.52 nm
Shift from thickness variation: +0.80 nm
```
